Barrier height from a Fowler-Nordheim slope, and its mass uncertainty

**Question**

I have current-voltage data for a 10 nm SiO₂ film grown by atomic layer deposition between two aluminium electrodes. From 7.0 to 9.5 MV/cm, a plot of ln(J/F²) against 1/F is a straight line with slope −240 MV/cm. J is the current density and F the magnitude of the oxide field.

I want the barrier height at the injecting electrode. The formula I was given contains a tunnelling mass, and I was told to use 0.4 free-electron masses. I can put numbers into it, but I don't see where the power 3/2 comes from, or why the slope should be unaffected by all the electrons below the Fermi level. I also don't know how well the mass is known. If it could be anywhere from 0.3 to 0.5, what happens to the barrier? Can the same straight line give me both quantities?

**Answer**

Your slope gives a barrier of 3.14 eV if the mass is 0.4. Letting the mass run from 0.3 to 0.5 moves the barrier from 3.45 down to 2.91 eV. The line cannot give both quantities, because its slope depends on them in one combination, mφ³.

**The exponent**

Let φ be the energy from the metal Fermi level to the oxide conduction band at the interface, m the tunnelling mass in units of the free-electron mass m₀, and q the positive elementary charge. Take a uniform field, one parabolic mass and, for now, no image force. At distance x from the cathode, the conduction band lies above the Fermi level by

φ − qFx.

An electron at the Fermi level, moving straight at the film, therefore has the decay constant

κ(x) = √[2m m₀(φ − qFx)]/ħ.

It leaves the barrier where κ vanishes, at x = φ/(qF). This point must lie inside the film. At your lowest field it is at 4.48 nm, well short of 10 nm.

In the semiclassical approximation the transmission probability is governed by exp(−2∫κ dx); the factor 2 appears because probability is the square of an amplitude. Substitute u = φ − qFx, so that dx = −du/(qF). The limits x = 0 and x = φ/(qF) become u = φ and u = 0, and the minus sign reverses them:

2∫κ dx = [2√(2m m₀)/(ħqF)] ∫₀^φ √u du

= [2√(2m m₀)/(ħqF)] (2/3)φ^(3/2)

= B/F,

with

B = 4√(2m m₀) φ^(3/2)/(3qħ).

The power 3/2 has a simple origin: κ at the interface grows as φ^(1/2), and the tunnelling distance grows as φ.

The semiclassical step can be tested. An exact Airy-function solution for an infinitely long triangular barrier, matched to a metal, gives a fitted slope magnitude of 240.00 MV/cm over your field range. Wave matching at the interface changes the size of the current, but has no visible effect on this slope.

**Why the other electrons do not spoil the slope**

Now sum over the occupied states. Measure the total energy E from the Fermi level, and let k be the wavevector parallel to the film. For smooth interfaces k is conserved. In the oxide, the transverse motion takes up ħ²k²/(2m m₀) of the energy, so the electron meets a barrier of height φ + W, where

W = −E + ħ²k²/(2m m₀).

Since B is proportional to φ^(3/2), its exponent is

(B/F)(1 + W/φ)^(3/2) ≈ B/F + cW,

c = 3B/(2Fφ) = 2√(2m m₀φ)/(qFħ).

At 8 MV/cm, B/F = 30 and 1/c = 0.070 eV. Most of the current thus comes from within a few tenths of an eV of the Fermi level. Aluminium's Fermi energy, roughly 12 eV, is so much larger that the integrals can be extended to infinity.

At fixed k, the normal velocity cancels the one-dimensional density of states, leaving dE/h. With two spins and zero temperature,

J = (2q/h) exp(−B/F) × [∫ from −∞ to 0 of exp(cE) dE] × [(1/2π) ∫₀^∞ k exp(−cħ²k²/(2m m₀)) dk].

The first bracket is 1/c. For the second, ∫₀^∞ k exp(−ak²) dk = 1/(2a), with a = cħ²/(2m m₀), so the bracket is m m₀/(2πcħ²). Therefore

J = [q m m₀/(πhħ²c²)] exp(−B/F).

Inserting c² = 8m m₀φ/(q²F²ħ²) gives

J = [q³F²/(8πhφ)] exp(−B/F).

The two integrals supply the factor F², which is why you divide by it. The oxide mass cancels from this prefactor because k is conserved. Many device formulas let the transmission depend only on the normal energy in the metal; the prefactor then carries an extra factor 1/m. How well k is conserved in an amorphous film is uncertain, but the slope B is the same in both forms. The interface-matching factor has been set to one, so the absolute current is less reliable than the slope. At 8 MV/cm the formula gives 2.9 × 10⁻⁶ A/cm².

How good is the linear expansion in W? The next term in the exponent is (3/8)(B/F)(W/φ)². Both contributions to W are uniformly distributed before weighting, so the density of states at a given W is proportional to W. The normalized weight is c²W exp(−cW), and the average of W² is 6/c². The relative change in current is then approximately

−(3/8)(B/F) × 6/(c²φ²) = −F/B,

where cφ = 3B/(2F) was used. This is a reduction of about 3 % at 8 MV/cm. It lowers the slope magnitude by F²/B, or about 0.3 MV/cm. Fitting currents obtained by integrating over the electron supply gives 239.76 MV/cm, in agreement with this estimate.

**What to plot**

Taking the natural logarithm,

ln(J/F²) = constant − B/F.

The slope is negative and its magnitude is B. If you plotted ln J instead, the extra term would be 2 ln F = −2 ln(1/F). Its derivative with respect to 1/F is −2F, so the local slope magnitude would be B + 2F. Over your range the fit would give about 256.3 MV/cm, and the barrier would come out as 3.28 eV instead of 3.14 eV. (The slightly lower values in the output start from the integrated model current, whose own slope is 239.76 MV/cm.) If you use base-ten logarithms, multiply the slope by ln 10 before using the formula.

**The barrier**

With φ in eV, the constants combine to

B = 68.31 MV/cm × √m × φ^(3/2).

Solve for φ and insert your values:

φ = [240/(68.31 × √0.4)]^(2/3) eV

= [240/(68.31 × 0.6325)]^(2/3) eV

= (5.555)^(2/3) eV = 3.14 eV,

or 0.115 hartree. A barrier of 3.10 eV would need a mass of 0.414. That small change in mass already accounts for the difference between 3.14 and 3.10 eV.

**What the mass does**

Square the expression for B:

B² = 32m m₀φ³/(9q²ħ²).

A measured B fixes mφ³, and nothing else about m and φ. At fixed slope,

φ(m) = φ(0.4) × (0.4/m)^(1/3).

A heavier electron decays faster, so a lower barrier suffices to produce the same slope. The two ends of your mass interval give

m = 0.3: φ = 3.45 eV, a shift of +0.32 eV;

m = 0.5: φ = 2.91 eV, a shift of −0.22 eV (both shifts are taken before rounding the barriers).

For small changes, differentiate ln φ = constant − (1/3) ln m:

dφ/dm = −φ/(3m) = −3.137/(3 × 0.4) eV = −2.61 eV per unit of m.

An error of 0.01 in the mass thus costs 0.026 eV. For a change of 0.1 the linear rule predicts ±0.26 eV and misses the asymmetry. Writing δ = Δm/m, the next order is

φ(m + Δm) ≈ φ(m)(1 − δ/3 + 2δ²/9).

The quadratic term is positive for either sign of δ. For δ = ±0.25 it adds 0.04 eV, which enlarges the upward shift and reduces the downward one.

An interval of possible masses is different from a standard uncertainty. Suppose instead that the mass has a standard uncertainty of 0.05 and the slope one of 5 MV/cm, with independent errors. From

ln φ = constant + (2/3) ln B − (1/3) ln m,

the two contributions are

from the mass: 3.137 × 0.05/(3 × 0.4) = 0.131 eV;

from the slope: 3.137 × 2 × 5/(3 × 240) = 0.044 eV.

Adding their squares and taking the root gives 0.138 eV. Averaging the full formula over normal distributions gives 0.142 eV, so linear propagation is adequate here. You would report 3.14 ± 0.14 eV for these inputs, before any error of the model.

The mass dominates. The contributions are equal when u_m/m = 2u_B/B, where u denotes a standard uncertainty. With your slope uncertainty, this requires u_m = 0.4 × 2 × 5/240 = 0.017. Repeating the electrical sweep to improve the slope will help little until the mass is known about that well.

**Can the size of the current separate m from φ?**

In principle the prefactor contains φ and m in a different combination from the slope. At fixed B, however, going from 2.91 to 3.45 eV lowers the prefactor derived above by only about 16 %. With exact interface matching the decrease is about 11 %, and in the form with the extra factor 1/m the prefactor rises by about 41 %, so even the sign of the change depends on the model. The image force has a far larger effect on the current.

An electron at distance x from the metal has its energy lowered by q²/(16πεx), where ε is the oxide permittivity on the time scale of tunnelling. The barrier becomes

φ − qFx − q²/(16πεx).

Its derivative vanishes at x² = q/(16πεF). There the two subtracted terms are equal, and the top of the barrier is lowered by

Δφ = 2qFx = √[q³F/(4πε)].

With an optical relative permittivity of about 2.1 (entered as 2.13 in the program), this is 0.74 eV at 8 MV/cm. In the semiclassical approximation the current rises by a factor of about 12; this factor is less reliable than the slope, because the barrier changes very steeply next to the metal. Yet the slope magnitude falls only to 237.1 MV/cm, and allowing for this raises the inferred barrier to 3.16 eV.

To see why, expand the exponent to first order in the image energy. Away from the metal, the exponent is reduced by

G √φ ∫ dx/[x√(φ − qFx)], with G = [√(2m m₀/φ)/ħ] q²/(16πε).

Start the integral at a short distance x₀, where the image energy is comparable with φ, and end it at L = φ/(qF). With s = x/L, and for x₀ much smaller than L,

√φ ∫ dx/[x√(φ − qFx)] = ∫ ds/[s√(1 − s)] ≈ ln(4L/x₀).

The distance x₀ is independent of F. The field therefore enters this reduction only through ln L. The region closer to the metal adds a nearly constant amount, because qFx is small there. In ln J the field-dependent part is G ln(1/F), which lowers the slope magnitude by GF. From the definitions of c and Δφ,

G = cΔφ²/(8φ) = 0.735²/(0.0697 × 8 × 3.137) = 0.31.

At 8 MV/cm the reduction is GF = 2.5 MV/cm, close to the fitted change. A large, nearly field-independent factor moves the line vertically without turning it much. The factor does depend on m and φ, however. At fixed B, G is proportional to φ^(−2), and the semiclassical factor at 8 MV/cm falls from about 17 for 2.91 eV to about 8 for 3.45 eV. The current therefore carries some information about φ, but you can use it only if the image force, the emitting area and the interface matching are all well known.

**Temperature and the meaning of the mass**

At temperature T, the energy integral 1/c is replaced by

∫ exp(cE)/[1 + exp(E/k_BT)] dE = πk_BT/sin(πck_BT),

with the integral over all E and ck_BT < 1. The current is multiplied by y/sin y, where y = πck_BT. At 300 K and 8 MV/cm this factor is 1.27. Since c is proportional to 1/F, so is y, and the slope magnitude falls by

F(1 − y cot y) ≈ 4 MV/cm.

The fitted slope becomes 235.8 MV/cm.

To turn such a change into a barrier correction, let B′ be the slope calculated at the original φ with the effect included. If B′/B varies little with φ, the corrected barrier φ′ must satisfy (B′/B)(φ′/φ)^(3/2) = 1, so

φ′ = φ(B/B′)^(2/3).

For temperature this gives 3.17 eV. Including temperature and image force together, and solving again for the barrier, gives 3.20 eV.

A larger question is what "0.4" means. Deep in the gap, the oxide need not follow one parabolic band. A two-band model uses

κ² = (2m m₀/ħ²) w(1 − w/E_g),

where w is the depth below the conduction band and E_g is the gap, roughly 9 eV. Expanding the square root to first order in w/E_g gives

B′/B ≈ 1 − [∫₀^φ w^(3/2) dw]/[2E_g ∫₀^φ w^(1/2) dw]

= 1 − 3φ/(10E_g) ≈ 0.90.

The full integral gives 0.89. If 0.4 is the mass at the band edge, the inferred barrier rises to 3.42 eV, and the equivalent parabolic mass along the path is 0.31. If 0.4 was already obtained as an average over a similar tunnelling path, this correction must not be applied again. Find out how your mass was determined before assigning its uncertainty.

**How this compares with a real film**

The parameters are in the usual range for aluminium on SiO₂, where the barrier is roughly 3 eV and fitted masses are a few tenths of m₀. The permittivities, gap and Fermi energy used here are likewise rough. The assumption I would question first in a deposited film is the uniform field. An aluminium bottom electrode that has been exposed to air also carries a native alumina layer, typically a few nanometres thick. If electrons are injected through it, the field and the barrier differ from those of a single SiO₂ layer, and φ is only an effective value. Trapped charge disturbs the field too. Suppose 10¹² electrons/cm² are trapped in a sheet at mid-thickness, and stay there throughout the sweep. If F_c is the cathode field, the field beyond the sheet is F_c + qN/ε_s, where N is the trapped density and ε_s the static permittivity. The mean field is the average of the two halves, so

F_c = F_mean − qN/(2ε_s).

For a relative permittivity of 3.9, the reduction is 0.23 MV/cm. The electron leaves the barrier before it reaches the sheet, after 4.6 nm at your lowest field, so only F_c enters the exponent. If you still plot against the mean field, the exponent's slope is multiplied by (F_mean/F_c)², since

d(1/F_c)/d(1/F_mean) = (F_mean/F_c)².

The calculated slope for a 3.14 eV barrier becomes 254.6 MV/cm. Your measured 240 MV/cm would then imply about 3.02 eV. This is a model case; charge that builds up during the sweep would bend or shift the plot differently.

Thickness matters too. If the film is 3 % thinner than assumed, all fields and the slope are 3 % larger, and the barrier is 3.20 eV. Coherent reflection at the far electrode, calculated without scattering for electrons at the Fermi level, changes the inferred barrier by about 0.007 eV for a 10 nm film and the 26 fields used in the program. For that single energy the shift varies with the thickness and with the choice of fields, and can reach a few hundredths of an eV. Summing over the electron supply damps the oscillation: for thicknesses from 9 to 11 nm the shift then stays within about ±0.013 eV. Your highest field is also close to a rough breakdown field of 10 MV/cm, so compare upward and downward sweeps for signs of charging.

**When the formula stops applying**

The oxide voltage must exceed φ/q by a margin of many times 1/(qc), because electrons with W > 0 face the higher barrier φ + W. In a 3 nm film at a voltage only 10 % above φ/q, the slope is still about 224 rather than 240 MV/cm. Yours is 7.0 V at the lowest field, so this condition holds. In a thinner film of thickness t with qFt < φ, the electron reaches the far electrode while still under the barrier. The integral over u then stops at φ − qFt:

2∫κ dx = (B/F)[1 − (1 − r)^(3/2)], r = qFt/φ.

Differentiate with respect to 1/F at fixed t, using the fact that r is proportional to F. The exponent contributes a local slope magnitude of

B[1 − (1 − r)^(3/2) − (3/2)r(1 − r)^(1/2)] = B[1 − (1 + r/2)√(1 − r)].

This equals B at r = 1 and approaches 3Br²/8 for small r. The prefactor is no longer proportional to F² in this regime, and the slope seen in the plot is smaller still. For a 3 nm film it is about 15 instead of 28 MV/cm at r = 0.5, and it changes sign near r = 0.2. Applying the triangular-barrier formula to that slope would give too low a barrier, even with the correct mass.

For your film, I would quote 3.14 eV at m = 0.4, state the range 2.91 to 3.45 eV for m between 0.5 and 0.3, note that room temperature and the image force together add about 0.06 eV, and list the field and dispersion assumptions separately. An independent barrier measurement, for example by internal photoemission, would let you turn the problem round and use the slope to find the mass. The numerical output below gives the values to more digits.

Values computed for the example and the checks

```
Input FN slope magnitude: 240.0 MV/cm
Input tunnelling mass: 0.40 m0
FN coefficient for m=1, phi=1 eV: 68.31 MV/cm
Inferred barrier: 3.137 eV
Inferred barrier in atomic units: 0.1153 hartree
Mass that would give exactly 3.1 eV: 0.4144 m0
Barrier for mass 0.3: 3.452 eV
Barrier for mass 0.5: 2.912 eV
Shift for mass 0.3: 0.316 eV
Shift for mass 0.5: -0.225 eV
Mass sensitivity: -2.614 eV per m0
Standard uncertainty of mass: 0.05 m0
Standard uncertainty of slope: 5.0 MV/cm
Barrier uncertainty from mass: 0.131 eV
Barrier uncertainty from slope: 0.044 eV
Combined linear uncertainty: 0.138 eV
Uncertainty by quadrature: 0.142 eV
Film thickness: 10.0 nm
Lowest field: 7.0 MV/cm
Highest field: 9.5 MV/cm
Rough breakdown field: 10.0 MV/cm
Oxide voltage at lowest field: 7.00 V
Tunnel distance at lowest field: 4.48 nm
Field for local checks: 8.0 MV/cm
FN exponent at local-check field: 30.00 
FN current at local-check field: 2.943e-06 A/cm2
Energy width 1/c at local-check field: 0.0697 eV
Direct/FN current, mass 0.3: 0.9640 
Direct/FN current, mass 0.5: 0.9714 
Slope from integrated cold current: 239.76 MV/cm
Slope from exact Airy transmission: 240.00 MV/cm
Slope if ln J is plotted: 256.04 MV/cm
Barrier wrongly inferred from ln J: 3.275 eV
Temperature: 300 K
Thermal current factor, integrated: 1.276 
Thermal current factor, formula: 1.268 
Slope with thermal emission: 235.78 MV/cm
Barrier corrected for temperature: 3.174 eV
Optical relative permittivity: 2.13 
Image-force barrier lowering: 0.735 eV
Image-force current factor: 11.85 
Slope with image force: 237.13 MV/cm
Barrier corrected for image force: 3.162 eV
Barrier corrected for both: 3.197 eV
Rough oxide band gap: 9.0 eV
Two-band/parabolic slope ratio: 0.8879 
Barrier if 0.4 is band-edge mass: 3.424 eV
Equivalent path mass in that case: 0.307 m0
Trapped electron density: 1.0e+12 cm^-2
Cathode-field reduction by traps: 0.232 MV/cm
Slope with trapped electrons: 254.60 MV/cm
Barrier corrected for traps: 3.016 eV
Slope with coherent anode reflection: 239.19 MV/cm
Barrier corrected for reflection: 3.144 eV
Barrier if film is 3 percent thinner: 3.199 eV
```
